# Internal displacement and the valence deformation potential d of strained silicon: a numerical check

```python
# Result under test: in a diamond crystal the static valence deformation
# potential is d = d_affine - zeta*a*D/(2*sqrt(3)), not d_affine alone.
# a: cubic constant; zeta: internal-strain parameter; D: coupling of the
# valence triplet to a frozen relative shift of the two sublattices.
# Shift convention: u_x = -zeta*(a/2)*strain_yz, and cyclic (B against A).
# Model: Keating forces and sp3 tight binding, round silicon-like parameters.
# Lengths are nm, force constants N/m, stress GPa, electronic energies eV.
# Elastic energies are in (N/m)*nm^2 = GPa*nm^3 = 1e-18 J.
import numpy as np
from scipy import constants as const

a = 0.54
alpha, beta = 50.0, 15.0
stress = 1.0
mass_u = 28.0
temperature = 300.0
spin_orbit = 0.040
E_s, E_p = -7.0, 0.0
V_ss, V_sp, V_sigma, V_pi = -2.0, 2.5, 4.5, -1.0
eta = 2.0
# Trial d shell, coupled to p orbitals only (no s-d or d-d hopping);
# used only to size this part of the omitted effects.
E_d, V_pd_sigma, V_pd_pi = 12.0, -2.0, 1.0

L0 = np.sqrt(3) * a / 4
BONDS = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
I3 = np.eye(3)
SHEAR = np.ones((3, 3)) - I3
ONES = np.ones(3)
ZERO = np.zeros((3, 3))


def moved_bonds(strain, shift):
    return BONDS @ (I3 + strain) + shift


def tensor(v):
    xx, yy, zz, yz, zx, xy = v
    return np.array([[xx, xy, zx], [xy, yy, yz], [zx, yz, zz]])


def elastic_energy(v):
    r = moved_bonds(tensor(v[:6]), a * v[6:])
    dots = r @ r.T
    stretch = np.sum((np.diag(dots) - L0**2) ** 2)
    pairs = np.triu_indices(4, 1)
    # Six angles at each of the two atoms in the primitive cell.
    bend = 2 * np.sum((dots[pairs] + L0**2 / 3) ** 2)
    return 3 / (8 * L0**2) * (alpha * stretch + beta * bend)


def elastic_hessian(h=1e-4):
    result = np.zeros((9, 9))
    unit = np.eye(9) * h
    for i in range(9):
        for j in range(9):
            p, q = unit[i], unit[j]
            result[i, j] = (elastic_energy(p + q) - elastic_energy(p - q)
                            - elastic_energy(-p + q)
                            + elastic_energy(-p - q)) / (4 * h * h)
    return result


# Orthonormal traceless symmetric matrices represent the five d orbitals.
D_SHAPES = []
for i, j in ((1, 2), (2, 0), (0, 1)):
    shape = np.zeros((3, 3))
    shape[i, j] = shape[j, i] = 1 / np.sqrt(2)
    D_SHAPES.append(shape)
D_SHAPES += [np.diag([1, -1, 0]) / np.sqrt(2),
             np.diag([-1, -1, 2]) / np.sqrt(6)]


def hamiltonian(strain, shift, exponent=eta, d_shell=False):
    size = 9 if d_shell else 4
    hop = np.zeros((size, size))
    for r in moved_bonds(strain, shift):
        length = np.linalg.norm(r)
        n = r / length
        f = (L0 / length) ** exponent
        hop[0, 0] += f * V_ss
        hop[0, 1:4] += f * V_sp * n
        hop[1:4, 0] -= f * V_sp * n
        hop[1:4, 1:4] += f * (V_pi * I3
                             + (V_sigma - V_pi) * np.outer(n, n))
        if d_shell:
            for k, shape in enumerate(D_SHAPES):
                along = n @ shape @ n
                pd = (np.sqrt(1.5) * V_pd_sigma * along * n
                      + np.sqrt(2) * V_pd_pi * (shape @ n - along * n))
                hop[1:4, 4 + k] += f * pd
                hop[4 + k, 1:4] -= f * pd
    onsite = np.diag([E_s] + [E_p] * 3 + [E_d] * (size - 4))
    return np.block([[onsite, hop], [hop.T, onsite]])


def singlet_minus_doublet(strain, shift, **model):
    energy, states = np.linalg.eigh(hamiltonian(strain, shift, **model))
    size = len(energy) // 2
    p_parts = states.reshape(2, size, 2 * size)[:, 1:4, 1:4]
    weight = np.sum(np.sum(p_parts, axis=1) ** 2, axis=0) / 3
    singlet = int(np.argmax(weight))
    triplet = energy[1:4]
    return triplet[singlet] - np.mean(np.delete(triplet, singlet))


def numeric_d(internal, step=1e-4, **model):
    values = [singlet_minus_doublet(
        x * SHEAR, -internal * a / 2 * x * ONES, **model)
        for x in (step, -step)]
    return (values[0] - values[1]) / (6 * np.sqrt(3) * step)


def numeric_D(step=1e-5, **model):
    values = [singlet_minus_doublet(ZERO, x * ONES, **model)
              for x in (step, -step)]
    return (values[0] - values[1]) / (6 * step)


# Elastic response: strain and sublattice shift are solved together.
hess = elastic_hessian()
cell_volume = a**3 / 4
load = cell_volume * stress / 3 * np.array([1, 1, 1, 2, 2, 2, 0, 0, 0])
response = np.linalg.solve(hess, load)
strain = tensor(response[:6])
shift = a * response[6:]
e0, e = response[0], response[3]
zeta = -2 * shift[0] / (a * e)
C44 = 4 * alpha * beta / (a * (alpha + beta))
bulk = (3 * alpha + beta) / (3 * a)
assert np.isclose(zeta, (alpha - beta) / (alpha + beta), rtol=1e-5)
assert np.isclose(e, stress / (6 * C44), rtol=1e-5)
assert np.isclose(e0, stress / (9 * bulk), rtol=1e-5)

# Internal response to any strain: only shears may move the sublattices.
internal_response = -np.linalg.solve(hess[6:, 6:], hess[6:, :6])
expected = np.hstack([ZERO, -zeta / 2 * I3])
assert np.allclose(internal_response, expected, atol=2e-5)
force_constant = hess[6, 6] / a**2
assert np.isclose(force_constant, 4 * (alpha + beta), rtol=1e-5)
mass = mass_u * const.atomic_mass
frequency = np.sqrt(force_constant / (mass / 2)) / (2 * np.pi)

# Bond lengths for the trigonal shear part alone.
affine_stretch = np.linalg.norm(
    moved_bonds(e * SHEAR, 0 * ONES), axis=1) / L0 - 1
relaxed_stretch = np.linalg.norm(
    moved_bonds(e * SHEAR, shift), axis=1) / L0 - 1
pattern = np.array([2, -2 / 3, -2 / 3, -2 / 3]) * e
assert np.allclose(affine_stretch, pattern, atol=5 * e**2)
assert np.allclose(relaxed_stretch, pattern * (1 - zeta), atol=5 * e**2)

# Electronic derivatives from diagonalization against expanded bond sums.
W = V_sigma - V_pi


def formula_d(internal, exponent=eta):
    return (-8 * W / (9 * np.sqrt(3))
            * (1 - exponent + (exponent + 2) * internal))


d_affine = numeric_d(0)
d_relaxed = numeric_d(zeta)
d_rigid = numeric_d(1)
D = numeric_D()
b = -8 * W / 9
for internal, value in ((0, d_affine), (zeta, d_relaxed), (1, d_rigid)):
    assert np.isclose(value, formula_d(internal), rtol=1e-5)
assert np.isclose(D, 16 * (eta + 2) * W / (9 * a), rtol=1e-5)
assert np.isclose(d_relaxed, d_affine - zeta * a * D / (2 * np.sqrt(3)),
                  rtol=1e-5)
zero_zeta = d_affine / (d_affine - d_rigid)
assert np.isclose(zero_zeta, (eta - 1) / (eta + 2), rtol=1e-5)
step_change = abs(numeric_d(zeta, step=2e-4) - d_relaxed)
assert step_change < 1e-4
assert abs(numeric_d(0, exponent=1.0)) < 1e-4

# A general small strain tests the valence matrix, including b and d.
rng = np.random.default_rng(4)
random_v = 1e-5 * rng.normal(size=6)
random_strain = tensor(random_v)
random_shift = a * internal_response @ random_v
triplet = np.linalg.eigvalsh(
    hamiltonian(random_strain, random_shift))[1:4]
diagonal = 3 * b * (np.diag(random_strain) - np.trace(random_strain) / 3)
off_diagonal = random_strain - np.diag(np.diag(random_strain))
valence_matrix = np.diag(diagonal) + np.sqrt(3) * d_relaxed * off_diagonal
predicted = np.linalg.eigvalsh(valence_matrix)
assert np.allclose(triplet - triplet.mean(), predicted,
                   atol=2e-3 * np.max(abs(predicted)))

# Spinor bands: atomic spin-orbit coupling on both p shells.
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * levi[k], pauli[k]) for k in range(3))


def spinor_split(strain_now, shift_now, delta):
    full = np.kron(hamiltonian(strain_now, shift_now), np.eye(2)).astype(complex)
    for start in (2, 10):
        full[start:start + 6, start:start + 6] += delta / 3 * LS
    energy, states = np.linalg.eigh(full)
    p = states.reshape(2, 4, 2, 16)[:, 1:4]
    weight = np.sum(abs(np.sum(p, axis=1)) ** 2, axis=(0, 1)) / 3
    gap = energy[6:8].mean() - energy[4:6].mean()
    # The m=3/2 pair has no p component along [111].
    return gap if weight[6:8].sum() < weight[4:6].sum() else -gap


def formula_split(d_value, shear, delta):
    s = np.sqrt(3) * d_value * shear
    m32 = delta / 3 - s
    m12 = (s - delta / 3 + np.sqrt((delta + s) ** 2 + 8 * s**2)) / 2
    return m32 - m12


scale = 0.01
for d_value, move in ((d_affine, 0 * shift), (d_relaxed, shift)):
    small = spinor_split(scale * strain, scale * move,
                         scale * spin_orbit) / scale
    assert np.isclose(small, formula_split(d_value, e, spin_orbit),
                      rtol=3e-3)
split_affine = formula_split(d_affine, e, spin_orbit)
split_relaxed = formula_split(d_relaxed, e, spin_orbit)
full_affine = spinor_split(strain, 0 * shift, spin_orbit)
full_relaxed = spinor_split(strain, shift, spin_orbit)
assert split_affine < 0 < split_relaxed
assert full_affine < 0 < full_relaxed

# Sensitivity to omitted orbitals and to the hopping law.
d_shell_affine = numeric_d(0, d_shell=True)
d_shell_relaxed = numeric_d(zeta, d_shell=True)
d_shell_D = numeric_D(d_shell=True)
assert np.isclose(d_shell_relaxed,
                  d_shell_affine - zeta * a * d_shell_D / (2 * np.sqrt(3)),
                  rtol=1e-4, atol=1e-5)
eta3_affine = numeric_d(0, exponent=3.0)
eta3_relaxed = numeric_d(zeta, exponent=3.0)
assert np.isclose(eta3_affine, formula_d(0, 3.0), rtol=1e-5)
assert np.isclose(eta3_relaxed, formula_d(zeta, 3.0), rtol=1e-5)
thermal = const.k * temperature / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Round model parameters, rough silicon regime")
show("cubic constant a", a, "nm", 3)
show("bond length L", L0, "nm")
show("Keating alpha", alpha, "N/m", 1)
show("Keating beta", beta, "N/m", 1)
show("atomic mass", mass_u, "u", 1)
show("s level minus p level", E_s - E_p, "eV", 2)
show("V_ss_sigma", V_ss, "eV", 2)
show("V_sp_sigma", V_sp, "eV", 2)
show("V_pp_sigma", V_sigma, "eV", 2)
show("V_pp_pi", V_pi, "eV", 2)
show("W", W, "eV", 2)
show("hopping exponent eta", eta, "", 1)
show("spin-orbit splitting", 1000 * spin_orbit, "meV", 1)
show("tension along [111]", stress, "GPa", 2)
print("Elastic response")
show("C44", C44, "GPa", 2)
show("bulk modulus", bulk, "GPa", 2)
show("diagonal strain", 100 * e0, "percent")
show("tensor shear e", 100 * e, "percent")
show("internal-strain parameter zeta", zeta)
show("signed sublattice shift along [111]",
     1000 * shift.sum() / np.sqrt(3), "pm")
show("[111] bond stretch, shear only, affine",
     100 * affine_stretch[0], "percent")
show("[111] bond stretch, shear only, relaxed",
     100 * relaxed_stretch[0], "percent")
show("zone-centre optical frequency", frequency / 1e12, "THz", 2)
print("Valence deformation potentials")
show("d, affine atoms", d_affine, "eV")
show("optical coupling D", D, "eV/nm", 3)
show("internal contribution to d", d_relaxed - d_affine, "eV")
show("d, relaxed atoms", d_relaxed, "eV")
show("b", b, "eV")
show("zeta at which d vanishes", zero_zeta)
print(f"change of d on doubling strain step: {step_change:.2e} eV")
print("Top valence splitting: E(m=3/2) minus E(upper m=1/2)")
show("linear strain model, affine", 1000 * split_affine, "meV", 3)
show("linear strain model, relaxed", 1000 * split_relaxed, "meV", 3)
show("full tight binding, affine", 1000 * full_affine, "meV", 3)
show("full tight binding, relaxed", 1000 * full_relaxed, "meV", 3)
print("Size of omitted effects")
show("nonlinear electronic change, relaxed splitting",
     1000 * (full_relaxed - split_relaxed), "meV", 3)
show("d for eta=3, affine", eta3_affine, "eV")
show("d for eta=3, relaxed", eta3_relaxed, "eV")
print(f"trial d shell: level {E_d:.1f}, pd_sigma {V_pd_sigma:.1f}, "
      f"pd_pi {V_pd_pi:.1f} eV")
show("d with trial d shell, affine", d_shell_affine, "eV")
show("d with trial d shell, relaxed", d_shell_relaxed, "eV")
show(f"thermal energy at {temperature:.0f} K", 1000 * thermal, "meV", 2)
print("success")
```

Running it gives:

```
Round model parameters, rough silicon regime
cubic constant a: 0.540 nm
bond length L: 0.2338 nm
Keating alpha: 50.0 N/m
Keating beta: 15.0 N/m
atomic mass: 28.0 u
s level minus p level: -7.00 eV
V_ss_sigma: -2.00 eV
V_sp_sigma: 2.50 eV
V_pp_sigma: 4.50 eV
V_pp_pi: -1.00 eV
W: 5.50 eV
hopping exponent eta: 2.0
spin-orbit splitting: 40.0 meV
tension along [111]: 1.00 GPa
Elastic response
C44: 85.47 GPa
bulk modulus: 101.85 GPa
diagonal strain: 0.1091 percent
tensor shear e: 0.1950 percent
internal-strain parameter zeta: 0.5385
signed sublattice shift along [111]: -0.4910 pm
[111] bond stretch, shear only, affine: 0.3900 percent
[111] bond stretch, shear only, relaxed: 0.1800 percent
zone-centre optical frequency: 16.83 THz
Valence deformation potentials
d, affine atoms: 2.8226 eV
optical coupling D: 72.428 eV/nm
internal contribution to d: -6.0794 eV
d, relaxed atoms: -3.2568 eV
b: -4.8889 eV
zeta at which d vanishes: 0.2500
change of d on doubling strain step: 7.25e-07 eV
Top valence splitting: E(m=3/2) minus E(upper m=1/2)
linear strain model, affine: -22.499 meV
linear strain model, relaxed: 15.234 meV
full tight binding, affine: -22.167 meV
full tight binding, relaxed: 15.307 meV
Size of omitted effects
nonlinear electronic change, relaxed splitting: 0.074 meV
d for eta=3, affine: 5.6452 eV
d for eta=3, relaxed: -1.9541 eV
trial d shell: level 12.0, pd_sigma -2.0, pd_pi 1.0 eV
d with trial d shell, affine: 2.9234 eV
d with trial d shell, relaxed: -3.6199 eV
thermal energy at 300 K: 25.85 meV
success
```
